# Planes of strongest vacancy creation and annihilation in a diffusion couple: verification in Python

```python
"""
Result under test: for an error-function profile with interdiffusion
coefficient D and constant intrinsic difference delta = D_A - D_B > 0,
vacancy creation peaks at x = +sqrt(2 D t) and annihilation at -sqrt(2 D t).
N_A: atomic fraction of A, falling by span from left to right.
x: position from the original contact plane, in the frame of the far ends.
rate: vacancies created per lattice site and time (negative: annihilated);
for unequal atomic volumes, per unit volume (that of a B atom) and time.
Scaled calculations use D = 1 and t = 1; then sqrt(2 D t) = sqrt(2).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf


def profile(x, t, left, right):
    return (left + right) / 2 - (left - right) / 2 * erf(x / (2 * np.sqrt(t)))


def rate_by_differences(x, t, delta, left, right):
    """Divergence of the vacancy flux from differences of the profile."""
    h = 0.01 * np.sqrt(t)
    second = (profile(x + h, t, left, right) - 2 * profile(x, t, left, right)
              + profile(x - h, t, left, right)) / h**2
    return delta * second


def peak(x, y, half_window):
    """Position and height of the maximum from a local polynomial fit."""
    centre = x[np.argmax(y)]
    near = np.abs(x - centre) < half_window
    fit = np.polyfit((x[near] - centre) / half_window, y[near], 6)
    best = minimize_scalar(lambda u: -np.polyval(fit, u), bounds=(-0.8, 0.8),
                           method="bounded", options={"xatol": 1e-10})
    return centre + half_window * best.x, -best.fun


def compatible(delta):
    """Intrinsic diffusivities giving D = 1 at every volume fraction of A."""
    return lambda phi: (1 + phi * delta, 1 - (1 - phi) * delta)


def separately_constant(delta, mean):
    return lambda phi: (1 + mean * delta, 1 - (1 - mean) * delta)


def simulate(left, right, diffusivities, volume_a=1.0):
    """Cells bounded by lattice planes exchange atoms by intrinsic fluxes.
    Cell widths follow from the atoms inside; B has unit atomic volume."""
    cells, half_length, steps = 350, 7.0, 8000
    dt = 1.0 / steps
    width = np.full(cells, 2 * half_length / cells)
    fraction = np.where(np.arange(cells) < cells // 2, left, right)
    density = 1 / (fraction * volume_a + 1 - fraction)
    atoms_a = fraction * density * width
    atoms_b = (1 - fraction) * density * width
    flux_a, flux_b = np.zeros(cells + 1), np.zeros(cells + 1)
    for _ in range(steps):
        width = volume_a * atoms_a + atoms_b
        conc_a, conc_b = atoms_a / width, atoms_b / width
        gap = (width[1:] + width[:-1]) / 2
        phi = volume_a * (conc_a[1:] + conc_a[:-1]) / 2
        d_a, d_b = diffusivities(phi)
        flux_a[1:-1] = -d_a * (conc_a[1:] - conc_a[:-1]) / gap
        flux_b[1:-1] = -d_b * (conc_b[1:] - conc_b[:-1]) / gap
        change_a = flux_a[:-1] - flux_a[1:]
        change_b = flux_b[:-1] - flux_b[1:]
        atoms_a = atoms_a + dt * change_a
        atoms_b = atoms_b + dt * change_b
    edges = -half_length + np.concatenate(([0.0], np.cumsum(width)))
    x = (edges[1:] + edges[:-1]) / 2
    rate = (change_a + change_b) / width
    create_x, create_rate = peak(x, rate, 0.6)
    destroy_x, destroy_rate = peak(x, -rate, 0.6)
    return {"x": x, "fraction": conc_a / (conc_a + conc_b),
            "marker": edges[cells // 2], "create_x": create_x,
            "destroy_x": destroy_x, "create_rate": create_rate,
            "destroy_rate": destroy_rate}


def marker_position(delta, span):
    """Self-consistent marker position x = 2 t v(x), with D = t = 1."""
    def mismatch(x):
        return x + delta * span / np.sqrt(np.pi) * np.exp(-x**2 / 4)
    return brentq(mismatch, -2, 2)


def sink_shift(spacing):
    """Outward peak shift for finite sink spacing; unit is sqrt(2 D t).
    Estimate with composition profile and vacancy diffusivity held fixed."""
    z = np.linspace(-12, 12, 4801)
    h = z[1] - z[0]
    ideal = z * np.exp(-z**2 / 2)
    bands = np.zeros((3, z.size))
    bands[0, 1:] = bands[2, :-1] = -(spacing / h)**2
    bands[1] = 1 + 2 * (spacing / h)**2
    return peak(z, solve_banded((1, 1), bands, ideal), 0.3)[0] - 1


# Round model inputs
D_cm2_s, delta_cm2_s = 1.0e-10, 6.0e-11
hours, left, right = 100.0, 0.20, 0.0
volume_ratio, sink_um, vacancy_fraction = 1.10, 10.0, 1.0e-4
delta, span = delta_cm2_s / D_cm2_s, left - right
root2 = np.sqrt(2)
peak_factor = 1 / (2 * np.sqrt(2 * np.pi * np.e))

# Extrema in space and in time, from finite differences
space = minimize_scalar(
    lambda x: -rate_by_differences(x, 1.0, delta, left, right),
    bounds=(0, 6), method="bounded", options={"xatol": 1e-9})
assert abs(space.x - root2) < 2e-4
assert abs(-space.fun / (delta * span * peak_factor) - 1) < 2e-4
scan = np.linspace(-8, 8, 3201)
scan_rate = rate_by_differences(scan, 1.0, delta, left, right)
assert abs(scan[np.argmax(scan_rate)] - root2) < 0.006
assert abs(scan[np.argmin(scan_rate)] + root2) < 0.006
fixed_x = 1.7
in_time = minimize_scalar(
    lambda t: -rate_by_differences(fixed_x, t, delta, left, right),
    bounds=(0.05, 5), method="bounded", options={"xatol": 1e-9})
assert abs(in_time.x / (fixed_x**2 / 6) - 1) < 5e-4
created = quad(lambda x: rate_by_differences(x, 1.0, delta, left, right),
               0, 12)[0]
assert abs(created / (delta * span / (2 * np.sqrt(np.pi))) - 1) < 1e-3

# Moving-lattice simulation over the full composition span.
# Tolerances cover the cell width of 0.04 and the abrupt initial step.
full = simulate(1.0, 0.0, compatible(delta))
profile_error = np.max(np.abs(full["fraction"]
                              - profile(full["x"], 1.0, 1.0, 0.0)))
assert profile_error < 0.008
assert abs(full["create_x"] - root2) < 0.02
assert abs(full["destroy_x"] + root2) < 0.02
for name in ("create_rate", "destroy_rate"):
    assert abs(full[name] / (delta * peak_factor) - 1) < 0.02
full_marker = marker_position(delta, 1.0)
assert abs(full["marker"] - full_marker) < 0.015

# Example composition span, and exchange of planes on reversing delta
base = simulate(left, right, compatible(delta))
reverse = simulate(left, right, compatible(-delta))
assert abs(base["create_x"] - root2) < 0.02
assert abs(base["destroy_x"] + root2) < 0.02
assert abs(reverse["create_x"] + root2) < 0.02
assert abs(reverse["destroy_x"] - root2) < 0.02

# Sizes of neglected effects
constant = simulate(left, right,
                    separately_constant(delta, (left + right) / 2))
constant_full = simulate(1.0, 0.0, separately_constant(delta, 0.5))
unequal = simulate(left, right, compatible(delta), volume_ratio)


def shifts(case, reference):
    return [100 * (case[k] - reference[k]) / root2
            for k in ("create_x", "destroy_x")]


shift_constant = shifts(constant, base)
shift_full = shifts(constant_full, full)
shift_volume = shifts(unequal, base)
rate_change = unequal["create_rate"] / base["create_rate"] - 1
phi_left = left * volume_ratio / (left * volume_ratio + 1 - left)
phi_right = right * volume_ratio / (right * volume_ratio + 1 - right)
phi_plane = profile(root2, 1.0, phi_left, phi_right)
strength = (1 / volume_ratio - 1
            + delta * (phi_plane / volume_ratio + 1 - phi_plane))
estimate = strength * (phi_left - phi_right) / (delta * span) - 1
assert abs(rate_change - estimate) < 0.02
test_spacing = 0.03
assert abs(sink_shift(test_spacing) / test_spacing**2 - 1) < 0.02

# Conversion of the example to engineering units
seconds = hours * constants.hour
um2_per_cm2 = (constants.centi / constants.micro)**2
length_um = np.sqrt(D_cm2_s * um2_per_cm2 * seconds)
plane_um = root2 * length_um
plane_angstrom = plane_um * constants.micro / constants.angstrom
peak_rate = delta * span * peak_factor / seconds
thickness_rate = (delta * span / (2 * np.sqrt(np.pi)) * length_um
                  / seconds * constants.hour)
marker_um = marker_position(delta, span) * length_um
sink_shift_um = sink_shift(sink_um / plane_um) * plane_um
# Vacancy transport D_V X_V is taken as D here. The estimate
# N_A D_A + N_B D_B is 0.44 D at the creation plane and 0.60 D at the
# annihilation plane, and gives departures of about 9e-4 and 7e-4.
# It assumes a nearly ideal solution and omits correlation effects,
# which would lower these departures somewhat.
supersaturation = peak_rate * sink_um**2 / (D_cm2_s * um2_per_cm2)
storage = vacancy_fraction / seconds / peak_rate
d_left = [D_cm2_s * d for d in compatible(delta)(left)]
d_right = [D_cm2_s * d for d in compatible(delta)(right)]

print("MODEL INPUTS")
print(f"interdiffusion coefficient D: {D_cm2_s:.2e} cm2/s")
print(f"intrinsic difference D_A-D_B: {delta_cm2_s:.2e} cm2/s")
print(f"anneal time: {hours:.0f} h")
print(f"N_A at left and right ends: {left:.2f}, {right:.2f}")
print(f"D_A, D_B at left end: {d_left[0]:.3e}, {d_left[1]:.3e} cm2/s")
print(f"D_A, D_B at right end: {d_right[0]:.3e}, {d_right[1]:.3e} cm2/s")
print("EXAMPLE RESULTS")
print(f"diffusion length sqrt(Dt): {length_um:.2f} um")
print(f"creation plane: {plane_um:+.2f} um")
print(f"annihilation plane: {-plane_um:+.2f} um")
print(f"distance of each plane from contact: {plane_angstrom:.3e} angstrom")
print(f"N_A at creation plane: {profile(root2, 1, left, right):.4f}")
print(f"N_A at annihilation plane: {profile(-root2, 1, left, right):.4f}")
print(f"peak rate per site: {peak_rate:.3e} 1/s")
print(f"thickness creation rate, right half: {thickness_rate:.5f} um/h")
print(f"marker position: {marker_um:+.3f} um")
print(f"creation plane from marker: {plane_um - marker_um:+.2f} um")
print(f"annihilation plane from marker: {-plane_um - marker_um:+.2f} um")
print(f"time of largest rate at x={plane_um:.2f} um: {hours * 2 / 6:.2f} h")
print("SCALED TESTS (D=t=1, full span, D_A-D_B=0.6)")
print(f"expected plane distance: {root2:.4f}")
print(f"simulated creation plane: {full['create_x']:+.4f}")
print(f"simulated annihilation plane: {full['destroy_x']:+.4f}")
print(f"expected peak rate: {delta * peak_factor:.5f}")
print(f"simulated creation peak rate: {full['create_rate']:.5f}")
print(f"simulated annihilation peak rate: {full['destroy_rate']:.5f}")
print(f"largest profile error in N_A: {profile_error:.5f}")
print(f"marker, expected and simulated: {full_marker:+.4f}, "
      f"{full['marker']:+.4f}")
print("NEGLECTED EFFECTS (plane shifts in % of sqrt(2Dt), + is rightward)")
print("order: creation plane, annihilation plane")
print(f"separately constant D_A,D_B, example: {shift_constant[0]:+.2f}, "
      f"{shift_constant[1]:+.2f} %")
print(f"separately constant D_A,D_B, full span: {shift_full[0]:+.2f}, "
      f"{shift_full[1]:+.2f} %")
print(f"assumed atomic-volume ratio A/B: {volume_ratio:.2f}")
print(f"unequal volumes, plane shifts (rate per volume): {shift_volume[0]:+.2f}, "
      f"{shift_volume[1]:+.2f} %")
print(f"unequal volumes, creation peak change (per volume): {100 * rate_change:+.1f} %")
print(f"same change from site-balance estimate: {100 * estimate:+.1f} %")
print(f"assumed sink spacing: {sink_um:.0f} um")
print(f"outward shift from sink spacing, fixed profile: {sink_shift_um:.2f} um")
print(f"relative vacancy supersaturation if D_V X_V = D: {supersaturation:.1e}")
print(f"assumed upper vacancy fraction: {vacancy_fraction:.0e}")
print(f"vacancy storage / peak creation: {100 * storage:.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
MODEL INPUTS
interdiffusion coefficient D: 1.00e-10 cm2/s
intrinsic difference D_A-D_B: 6.00e-11 cm2/s
anneal time: 100 h
N_A at left and right ends: 0.20, 0.00
D_A, D_B at left end: 1.120e-10, 5.200e-11 cm2/s
D_A, D_B at right end: 1.000e-10, 4.000e-11 cm2/s
EXAMPLE RESULTS
diffusion length sqrt(Dt): 60.00 um
creation plane: +84.85 um
annihilation plane: -84.85 um
distance of each plane from contact: 8.485e+05 angstrom
N_A at creation plane: 0.0317
N_A at annihilation plane: 0.1683
peak rate per site: 4.033e-08 1/s
thickness creation rate, right half: 0.02031 um/h
marker position: -4.058 um
creation plane from marker: +88.91 um
annihilation plane from marker: -80.80 um
time of largest rate at x=84.85 um: 33.33 h
SCALED TESTS (D=t=1, full span, D_A-D_B=0.6)
expected plane distance: 1.4142
simulated creation plane: +1.4139
simulated annihilation plane: -1.4141
expected peak rate: 0.07259
simulated creation peak rate: 0.07259
simulated annihilation peak rate: 0.07261
largest profile error in N_A: 0.00003
marker, expected and simulated: -0.3295, -0.3307
NEGLECTED EFFECTS (plane shifts in % of sqrt(2Dt), + is rightward)
order: creation plane, annihilation plane
separately constant D_A,D_B, example: -3.86, -3.66 %
separately constant D_A,D_B, full span: -21.67, -16.44 %
assumed atomic-volume ratio A/B: 1.10
unequal volumes, plane shifts (rate per volume): +0.84, +0.86 %
unequal volumes, creation peak change (per volume): -9.3 %
same change from site-balance estimate: -8.8 %
assumed sink spacing: 10 um
outward shift from sink spacing, fixed profile: 1.11 um
relative vacancy supersaturation if D_V X_V = D: 4.0e-04
assumed upper vacancy fraction: 1e-04
vacancy storage / peak creation: 0.69 %
ALL CHECKS PASSED
```
